**Volumetric band-edge error of a biaxially strained film**

For a biaxially strained cubic (001) film with a traction-free surface and C12 ≥ 0, the first-order volumetric error is at most 2|a||e|, where e is the in-plane strain and a is the absolute hydrostatic deformation potential of the edge. For e = 0.02 and |a| = 2 eV the limit is 0.08 eV; with C11 = 300 GPa and C12 = 100 GPa the relaxed film gives 0.053 eV. The program minimizes the elastic energy numerically over a range of C12/C11 and asserts the relaxation formula, the stability interval and the bounds on the strain trace. It also diagonalizes a plane-wave model of a cubic lattice of Gaussian wells. There it asserts that hydrostatic and uniaxial slopes predict the biaxial shifts and the p-level splitting, that the change of energy reference follows the average potential, and that the even remainder beyond the linear law is close to quadratic in strain. The output shows a nonlinear correction of about five percent for the s level at two percent in-plane tension with the normal strain held at zero. For the same clamped strain, an in-plane p level moves by −0.236 eV to first order while the p mean moves by −0.131 eV, so the volumetric estimate does not limit the total shift of a level that the strain splits.

## Program and output

```python
"""Volumetric band-edge error of a biaxially strained film.

Result under test: |dE_vol| <= 2 |a| |e| for a (001) cubic film with a
traction-free surface and C12 >= 0; e is the in-plane strain and a the absolute hydrostatic
deformation potential of the edge (energy per unit trace of the strain).
For a relaxed film dE_vol = 2 a e (1 - C12/C11).
Elastic energies are minimized numerically. A plane-wave model of a cubic
lattice of Gaussian wells tests the trace law and its limits.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.optimize import minimize

# Round parameters of the estimate
e_par = 0.02
a_edge = 2.0       # eV
c11 = 300.0        # GPa
c12 = 100.0        # GPa
c44 = 100.0        # GPa


def stiffness(c_11, c_12, c_44):
    matrix = np.diag([c_11 - c_12] * 3 + [c_44] * 3).astype(float)
    matrix[:3, :3] += c_12
    return matrix


def relaxed_normal_strain(matrix, in_plane):
    """Minimize elastic energy over zz, yz and xz strain components."""
    scaled = matrix / matrix[0, 0]

    def energy(free):
        # Free strains are measured in units of the in-plane strain.
        strain = np.array([1.0, 1.0, free[0], free[1], free[2], 0.0])
        return 0.5 * strain @ scaled @ strain

    found = minimize(energy, [0.1, 0.1, -0.1], method="BFGS")
    assert np.max(np.abs(found.x[1:])) < 1e-4
    return found.x[0] * in_plane


# Relaxation and bounds over stable and unstable elastic ratios
for ratio in np.linspace(-0.65, 1.15, 19):
    matrix = stiffness(c11, ratio * c11, c44)
    stable = np.min(np.linalg.eigvalsh(matrix)) > 0
    assert stable == (-0.5 < ratio < 1.0)
    if stable:
        normal = relaxed_normal_strain(matrix, e_par)
        trace = 2 * e_par + normal
        assert abs(trace - 2 * e_par * (1 - ratio)) < 1e-5
        assert 0 < trace < 3 * e_par
        assert (trace <= 2 * e_par) == (ratio >= 0)

elastic = stiffness(c11, c12, c44)
e_normal = relaxed_normal_strain(elastic, e_par)
trace_relaxed = 2 * e_par + e_normal
upper_error = abs(a_edge) * 2 * abs(e_par)
relaxed_error = abs(a_edge * trace_relaxed)
assert abs(upper_error - 0.08) < 0.001
assert relaxed_error < upper_error
clamped_strain = np.array([e_par, e_par, 0, 0, 0, 0])
clamped_stress = (elastic @ clamped_strain)[2]
assert abs(clamped_stress - 2 * c12 * e_par) < 1e-10

c12_negative = -60.0   # GPa
negative_normal = relaxed_normal_strain(
    stiffness(c11, c12_negative, c44), e_par)
negative_error = abs(a_edge * (2 * e_par + negative_normal))
assert negative_error > upper_error
stability_limit = 3 * abs(a_edge * e_par)

# Finite volume change from the deformed cell
volume_clamped = np.linalg.det(np.diag([1 + e_par, 1 + e_par, 1])) - 1
volume_relaxed = np.linalg.det(
    np.diag([1 + e_par, 1 + e_par, 1 + e_normal])) - 1
assert abs(volume_clamped - (2 * e_par + e_par**2)) < 1e-12
assert abs(volume_relaxed - trace_relaxed) < 3 * e_par**2

# Gaussian-well crystal
lattice = 4.0      # angstrom
well_depth = 20.0  # eV
well_width = 1.2   # angstrom
kinetic = (constants.hbar**2 / (2 * constants.m_e)
           / constants.e * 1e20)   # eV angstrom^2
waves = np.array(list(product(range(-3, 4), repeat=3)), dtype=float)


def mean_potential(cell):
    return -well_depth * np.pi**1.5 * well_width**3 / np.prod(cell)


def gamma_levels(strain, remove_mean=False):
    """Return s level, in-plane p doublet and normal p singlet in eV."""
    cell = lattice * (1 + np.asarray(strain, dtype=float))
    g = 2 * np.pi * waves / cell
    q2 = np.sum((g[:, None, :] - g[None, :, :])**2, axis=2)
    v0 = mean_potential(cell)
    hamiltonian = v0 * np.exp(-q2 * well_width**2 / 4)
    hamiltonian += np.diag(kinetic * np.sum(g**2, axis=1))
    if remove_mean:
        hamiltonian -= v0 * np.eye(len(g))
    values, vectors = np.linalg.eigh(hamiltonian)
    # Reversing the symmetric wave list changes every G into -G.
    parity = np.sum(vectors * vectors[::-1], axis=0)
    s_level = values[parity > 0.5][0]
    p_levels = values[parity < -0.5][:3]
    # The middle of three levels always belongs to the doublet.
    doublet = p_levels[1]
    singlet = np.sum(p_levels) - 2 * doublet
    return np.array([s_level, doublet, singlet])


def slope(direction, remove_mean=False, step=1e-3):
    direction = np.asarray(direction, dtype=float)
    plus = gamma_levels(step * direction, remove_mean)
    minus = gamma_levels(-step * direction, remove_mean)
    return (plus - minus) / (2 * step)


def p_mean(levels):
    return (2 * levels[1] + levels[2]) / 3


unstrained = gamma_levels([0, 0, 0])
assert abs(unstrained[1] - unstrained[2]) < 1e-8
hydrostatic = slope([1, 1, 1])
a_s = hydrostatic[0] / 3
a_p = p_mean(hydrostatic) / 3
uniaxial = slope([0, 0, 1])
p_across, p_along = uniaxial[1], uniaxial[2]

# Hydrostatic and uniaxial slopes must predict biaxial slopes.
for normal_ratio in (0.0, e_normal / e_par):
    biaxial = slope([1, 1, normal_ratio])
    trace_ratio = 2 + normal_ratio
    assert abs(biaxial[0] - a_s * trace_ratio) < 2e-3
    assert abs(p_mean(biaxial) - a_p * trace_ratio) < 2e-3
    predicted_split = (p_along - p_across) * (1 - normal_ratio)
    assert abs(biaxial[1] - biaxial[2] - predicted_split) < 2e-3

# Change of reference to the crystal's own average potential
a_s_relative = slope([1, 1, 1], remove_mean=True)[0] / 3
v0_unstrained = mean_potential(lattice * np.ones(3))
assert abs(a_s - (a_s_relative - v0_unstrained)) < 1e-3

# Nonlinear correction and p-level shifts at the clamped strain
strained = gamma_levels([e_par, e_par, 0])
s_full = strained[0] - unstrained[0]
s_linear = 2 * e_par * a_s


def even_remainder(strain):
    plus = gamma_levels([strain, strain, 0])[0]
    minus = gamma_levels([-strain, -strain, 0])[0]
    return (plus + minus) / 2 - unstrained[0]


remainder_ratio = even_remainder(e_par) / even_remainder(e_par / 2)
assert 3.5 < remainder_ratio < 4.5
p_shifts = e_par * slope([1, 1, 0])[1:]
p_volume_shift = 2 * e_par * a_p
assert np.max(np.abs(p_shifts)) > abs(p_volume_shift) + 1e-3

print("MAIN ESTIMATE (round model parameters)")
print(f"In-plane strain: {100 * e_par:.1f} %")
print(f"Deformation potential magnitude: {a_edge:.1f} eV")
print(f"C11: {c11:.0f} GPa")
print(f"C12: {c12:.0f} GPa")
print(f"C44: {c44:.0f} GPa")
print(f"Clamped strain trace: {200 * e_par:.2f} %")
print(f"Upper volumetric error, linear: {upper_error:.4f} eV")
print(f"Clamped finite volume change: {100 * volume_clamped:.2f} %")
print(f"a times finite volume change: {a_edge * volume_clamped:.4f} eV")
print(f"a times log volume ratio: "
      f"{a_edge * np.log1p(volume_clamped):.4f} eV")
print(f"Normal stress needed to clamp: {clamped_stress:.2f} GPa")
print(f"Relaxed normal strain: {100 * e_normal:.3f} %")
print(f"Relaxed strain trace: {100 * trace_relaxed:.3f} %")
print(f"Relaxed finite volume change: {100 * volume_relaxed:.3f} %")
print(f"Relaxed volumetric error: {relaxed_error:.4f} eV")
print(f"Negative C12 for comparison: {c12_negative:.0f} GPa")
print(f"Error with negative C12: {negative_error:.4f} eV")
print(f"Elastic-stability limit: {stability_limit:.4f} eV")
print("GAUSSIAN-WELL CRYSTAL (separate model)")
print(f"Lattice constant: {lattice:.1f} angstrom")
print(f"Well depth: {well_depth:.1f} eV")
print(f"Well width: {well_width:.1f} angstrom")
print(f"Number of plane waves: {len(waves)} (count)")
print(f"Average potential V0: {v0_unstrained:.4f} eV")
print(f"Unstrained s level: {unstrained[0]:.4f} eV")
print(f"Unstrained p level: {unstrained[1]:.4f} eV")
print(f"Absolute a of s level: {a_s:.4f} eV")
print(f"a of s level relative to V0: {a_s_relative:.4f} eV")
print(f"Absolute a of p mean: {a_p:.4f} eV")
print(f"p slope along orbital axis L: {p_along:.4f} eV")
print(f"p slope across orbital axis T: {p_across:.4f} eV")
print(f"Clamped s shift, linear: {s_linear:.5f} eV")
print(f"Clamped s shift, full: {s_full:.5f} eV")
print(f"Even remainder ratio on doubling strain: "
      f"{remainder_ratio:.3f} (dimensionless)")
print(f"Clamped p mean shift, linear: {p_volume_shift:.4f} eV")
print(f"Clamped in-plane p shift, linear: {p_shifts[0]:.4f} eV")
print(f"Clamped normal p shift, linear: {p_shifts[1]:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
MAIN ESTIMATE (round model parameters)
In-plane strain: 2.0 %
Deformation potential magnitude: 2.0 eV
C11: 300 GPa
C12: 100 GPa
C44: 100 GPa
Clamped strain trace: 4.00 %
Upper volumetric error, linear: 0.0800 eV
Clamped finite volume change: 4.04 %
a times finite volume change: 0.0808 eV
a times log volume ratio: 0.0792 eV
Normal stress needed to clamp: 4.00 GPa
Relaxed normal strain: -1.333 %
Relaxed strain trace: 2.667 %
Relaxed finite volume change: 2.653 %
Relaxed volumetric error: 0.0533 eV
Negative C12 for comparison: -60 GPa
Error with negative C12: 0.0960 eV
Elastic-stability limit: 0.1200 eV
GAUSSIAN-WELL CRYSTAL (separate model)
Lattice constant: 4.0 angstrom
Well depth: 20.0 eV
Well width: 1.2 angstrom
Number of plane waves: 343 (count)
Average potential V0: -3.0069 eV
Unstrained s level: -4.8566 eV
Unstrained p level: 5.5059 eV
Absolute a of s level: 1.9820 eV
a of s level relative to V0: -1.0250 eV
Absolute a of p mean: -3.2791 eV
p slope along orbital axis L: -13.7539 eV
p slope across orbital axis T: 1.9583 eV
Clamped s shift, linear: 0.07928 eV
Clamped s shift, full: 0.07539 eV
Even remainder ratio on doubling strain: 4.004 (dimensionless)
Clamped p mean shift, linear: -0.1312 eV
Clamped in-plane p shift, linear: -0.2359 eV
Clamped normal p shift, linear: 0.0783 eV
ALL CHECKS PASSED
```
